# Ion Energy Distributions from a Frequency-Filtered Sheath Voltage: a numerical check

```python
# Result under test: in a collisionless sheath whose voltage V(t) only scales a
# fixed field profile, the ion energy at the wall follows, to first order in V_n,
# a filtered sheath voltage, K(t) = K0 + e V0 + e Re sum V_n H(n w tau) exp(i n w t),
#   H(theta) = integral_0^1 weight(u) exp(-i theta (1-u)) du,
# with |H| -> 1 at low frequency and |H| -> 4/((1+r) theta) at high frequency.
# The high-frequency coefficient belongs to the fixed profile. In a self-consistent
# sheath the profile changes during the cycle, and the width can be much smaller.
# tau: transit time in the mean field; theta = w tau; u = time since entry / tau;
# r = entry speed / wall speed in the mean field; depth = V_n / V0.
# Reduced energies are in units of e V0; k0 is the reduced entry energy.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

# ---------- example inputs (SI unless named otherwise) ----------
mass = 15.999 * sc.atomic_mass
edge_density = 5e16
electron_temp_eV = 3.0
mean_voltage = 200.0
tone_voltage = 100.0
ion_temp_eV = 0.05
pressure_mTorr = 5.0
gas_temp = 400.0
cross_section = 5e-19
q = sc.e
entry_speed = math.sqrt(q * electron_temp_eV / mass)
current = q * edge_density * entry_speed
cubic = q * current / (6 * sc.epsilon_0 * mass)


def sheath(voltage):
    """Transit time, width and wall speed of the steady sheath."""
    wall_speed = math.sqrt(entry_speed**2 + 2 * q * voltage / mass)
    time = math.sqrt((wall_speed - entry_speed) / (3 * cubic))
    return time, entry_speed * time + cubic * time**3, wall_speed


tau, width, wall_speed = sheath(mean_voltage)
r = entry_speed / wall_speed
k0 = 0.5 * electron_temp_eV / mean_voltage
k1 = 1 + k0


def power_integral(n, theta):
    """integral_0^1 u^n exp(-i theta (1-u)) du"""
    if theta < 3:
        return sum(math.factorial(n) / math.factorial(n + k + 1)
                   * (-1j * theta)**k for k in range(45))
    value = (1 - np.exp(-1j * theta)) / (1j * theta)
    for m in range(1, n + 1):
        value = (1 - m * value) / (1j * theta)
    return value


def H(theta):
    return 4 * (r * power_integral(1, theta)
                + (1 - r) * power_integral(3, theta)) / (1 + r)


def H_uniform(theta):
    """Filter when the oscillating part of the field is uniform in space."""
    return 3 * (r * power_integral(0, theta)
                + (1 - r) * power_integral(2, theta)) / (1 + 2 * r)


def trajectories(theta, tones, count=512, steps=800, uniform=False):
    """Nonlinear equations of motion, marched in position.
    The position grid is labelled by the mean-field time u at that position.
    tones: list of (harmonic, depth). Returns entry phase, energy, transit time."""
    phase = 2 * np.pi * np.arange(count) / count

    def rate(u, energy, time):
        ref_speed = r + (1 - r) * u * u
        steady = 4 * u * ref_speed / (1 + r)
        shape = 3 * ref_speed / (1 + 2 * r) if uniform else steady
        swing = sum(d * np.cos(n * (phase + theta * time)) for n, d in tones)
        return steady + shape * swing, ref_speed / np.sqrt(energy / k1)

    energy, time = np.full(count, k0), np.zeros(count)
    h = 1 / steps
    for i in range(steps):
        u = i * h
        a, b = rate(u, energy, time)
        c, d = rate(u + h/2, energy + h/2*a, time + h/2*b)
        e, f = rate(u + h/2, energy + h/2*c, time + h/2*d)
        g, p = rate(u + h, energy + h*e, time + h*f)
        energy = energy + h/6 * (a + 2*c + 2*e + g)
        time = time + h/6 * (b + 2*d + 2*f + p)
    return phase, energy, time


FINE = 2**17
fine_phase = 2 * np.pi * np.arange(FINE) / FINE


def refine(values):
    """Trigonometric interpolation of a smooth periodic function."""
    return np.fft.irfft(np.fft.rfft(values), FINE) * FINE / len(values)


def filtered(phase, theta, tones, response=H):
    """Reduced energy against arrival phase."""
    return k1 + sum(d * np.real(response(n * theta) * np.exp(1j * n * phase))
                    for n, d in tones)


def distance(first, second):
    """Mean distance between the quantiles of two energy distributions."""
    return np.mean(np.abs(np.sort(first) - np.sort(second)))


# ---------- Poisson equation solved in position, independent of the cubic law ----------
def poisson(x, y):
    potential, field, time = y
    speed = math.sqrt(entry_speed**2 + 2 * q * max(potential, 0) / mass)
    return [field, current / (sc.epsilon_0 * speed), 1 / speed]


grid = np.linspace(0, 1.2 * width, 12001)
steady = solve_ivp(poisson, (0, grid[-1]), [0, 0, 0], t_eval=grid,
                   method="DOP853", rtol=1e-11, atol=[1e-9, 1e-5, 1e-18])
wall_index = 10000
assert abs(steady.y[0, wall_index] / mean_voltage - 1) < 1e-6
assert abs(steady.y[2, wall_index] / tau - 1) < 1e-6
assert abs(3 * width / (wall_speed * (1 + 2*r)) / tau - 1) < 1e-10
inside = slice(0, wall_index + 1)
for theta in (0.3, 2.9, 3.1, 20.0):
    delay = 1 - steady.y[2, inside] / tau
    wave = np.exp(-1j * theta * delay)
    direct = simpson(steady.y[1, inside] * wave, x=grid[inside]) / mean_voltage
    assert abs(direct - H(theta)) < 1e-5
    direct = simpson(wave, x=grid[inside]) / width
    assert abs(direct - H_uniform(theta)) < 1e-5

# ---------- Newton's law in time checks the fast trajectory solver ----------
field_at = CubicSpline(grid, steady.y[1])
omega = 2 * np.pi * 13.56e6
phase, energy, _ = trajectories(omega * tau, [(1, 0.5)], count=8)


def at_wall(t, y):
    return y[0] - width


at_wall.terminal = True
newton_error = 0.0
for start, expected in zip(phase, energy):
    run = solve_ivp(
        lambda t, y: [y[1], q / mass * float(field_at(y[0]))
                      * (1 + 0.5 * math.cos(omega * t + start))],
        (0, 10 * tau), [0, entry_speed], events=at_wall, method="DOP853",
        rtol=1e-9, atol=[1e-12, 1e-4], max_step=tau / 30)
    final = 0.5 * mass * run.y_events[0][0][1]**2 / (q * mean_voltage)
    newton_error = max(newton_error, abs(final - expected))
assert newton_error < 1e-5

# ---------- linear response: the error must fall as the square of depth ----------
linear_ratios = []
for theta in (2.0, 6.0, 20.0):
    point, quantile = [], []
    for depth in (0.1, 0.05):
        phase, energy, _ = trajectories(theta, [(1, depth)])
        point.append(np.max(np.abs(
            energy - filtered(phase + theta, theta, [(1, depth)]))))
        quantile.append(distance(
            refine(energy), filtered(fine_phase, theta, [(1, depth)])))
    linear_ratios.append((point[0] / point[1], quantile[0] / quantile[1]))
    assert 3.2 < linear_ratios[-1][0] < 4.8
    assert 3.2 < linear_ratios[-1][1] < 4.8
point = []
for depth in (0.01, 0.005):
    phase, energy, _ = trajectories(6.0, [(1, depth)], uniform=True)
    point.append(np.max(np.abs(energy - filtered(
        phase + 6.0, 6.0, [(1, depth)], H_uniform))))
uniform_ratio = point[0] / point[1]
assert 3.2 < uniform_ratio < 4.8

# ---------- low-frequency limit at strong modulation ----------
low_errors = []
for theta in (0.4, 0.2):
    _, energy, _ = trajectories(theta, [(1, 0.8)])
    low_errors.append(distance(refine(energy), k1 + 0.8 * np.cos(fine_phase)))
low_ratio = low_errors[0] / low_errors[1]
assert 3.4 < low_ratio < 4.7
mean_u = 4 * (r/3 + (1-r)/5) / (1+r)
variance_u = 4 * (r/4 + (1-r)/6) / (1+r) - mean_u**2
assert abs((1 - abs(H(0.05))) / 0.05**2 / (variance_u/2) - 1) < 0.01

# ---------- high-frequency width at strong modulation ----------
high_errors = []
for theta, limit in ((100.0, 0.02), (200.0, 0.01)):
    _, energy, _ = trajectories(theta, [(1, 0.8)], steps=3000)
    ratio = np.ptp(refine(energy)) / (2 * 0.8 * 4 / ((1+r) * theta))
    high_errors.append(ratio - 1)
    assert abs(ratio - 1) < limit
# A uniform oscillating field acts at the sheath edge too, so both ends count.
for theta in (2000.0, 2001.5, 2003.0):
    tail = 3 * abs(1 - r * np.exp(-1j * theta)) / ((1 + 2*r) * theta)
    assert abs(abs(H_uniform(theta)) / tail - 1) < 0.001

# ---------- root-sum form of the distribution against counting phases ----------
def signal(t):
    return np.cos(t) + 0.3 * np.cos(2*t + 0.5)


level, half_bin = 0.2, 0.02
samples = signal(fine_phase)
counted = np.mean(np.abs(samples - level) < half_bin) / (2 * half_bin)
crossings = np.where((samples - level) * (np.roll(samples, -1) - level) < 0)[0]
root_sum = 0.0
for i in crossings:
    t = brentq(lambda z: signal(z) - level, fine_phase[i],
               fine_phase[i] + 2*np.pi/FINE)
    root_sum += 1 / (2*np.pi * abs(-np.sin(t) - 0.6*np.sin(2*t + 0.5)))
assert abs(counted / root_sum - 1) < 0.01

# ---------- example: printed results ----------
print(f"O+ mass {mass/sc.atomic_mass:.3f} u; edge density {edge_density*1e-6:.1e} cm^-3")
print(f"Electron temp {electron_temp_eV:.1f} eV; mean {mean_voltage:.0f} V; tone {tone_voltage:.0f} V")
print(f"Entry energy {k0*mean_voltage:.2f} eV; mean-field wall energy {k1*mean_voltage:.2f} eV")
print(f"Entry speed {entry_speed/1e3:.3f} km/s; wall speed {wall_speed/1e3:.2f} km/s; r {r:.4f}")
print(f"Ion current {current*0.1:.3f} mA/cm^2; sheath width {width*1e3:.3f} mm")
print(f"Transit time {tau*1e9:.2f} ns; mean u {mean_u:.4f}; var u {variance_u:.5f}")
half_theta = brentq(lambda z: abs(H(z)) - 0.5, 0.1, 30)
print(f"|H|=1/2 at theta {half_theta:.3f}, {half_theta/(2*np.pi*tau)*1e-6:.2f} MHz")
print(f"Limits cross at theta {4/(1+r):.3f}, {4/(1+r)/(2*np.pi*tau)*1e-6:.2f} MHz")
depth = tone_voltage / mean_voltage
rows = []
for frequency in (0.4, 2.0, 13.56, 60.0):
    theta = 2 * np.pi * frequency * 1e6 * tau
    phase, energy, time = trajectories(theta, [(1, depth)], steps=1200)
    fine_energy = refine(energy)
    timing = refine(theta * time)
    weight = 1 + (np.roll(timing, -1) - np.roll(timing, 1)) * FINE / (4*np.pi)
    rows.append((frequency, theta, abs(H(theta)),
                 2*tone_voltage*4/((1+r)*theta),
                 2*tone_voltage*abs(H(theta)), np.ptp(fine_energy)*mean_voltage,
                 fine_energy.min()*mean_voltage, fine_energy.max()*mean_voltage,
                 distance(fine_energy, filtered(fine_phase, theta, [(1, depth)]))
                 * mean_voltage, np.mean(fine_energy > k1),
                 np.mean(weight * (fine_energy > k1)),
                 2*tone_voltage*abs(H_uniform(theta)),
                 fine_energy.mean()*mean_voltage))
print(f"Low-frequency width limit {2*tone_voltage:.1f} eV")
print("MHz | theta | |H| | widths eV: high limit, filter, trajectories")
for a in rows:
    print(f"{a[0]:.2f} | {a[1]:.3f} | {a[2]:.4f} | {a[3]:.2f}, {a[4]:.2f}, {a[5]:.2f}")
print("MHz | trajectory edges eV | mean eV | quantile distance eV")
for a in rows:
    print(f"{a[0]:.2f} | {a[6]:.2f}, {a[7]:.2f} | {a[12]:.2f} | {a[8]:.3f}")
print("MHz | fraction above mean-field wall energy: uniform entry, uniform arrival")
for a in rows:
    print(f"{a[0]:.2f} | {a[9]:.4f}, {a[10]:.4f}")

tones = [(1, 0.3), (30, 0.3)]
theta = 2 * np.pi * 2e6 * tau
_, energy, _ = trajectories(theta, tones, count=4096, steps=1200)
direct = refine(energy)
model = filtered(fine_phase, theta, tones)
unfiltered = filtered(fine_phase, theta, tones, lambda z: 1.0)
high_only = filtered(fine_phase, theta, tones, lambda z: 4/((1+r)*1j*z))
errors = [distance(direct, item)*mean_voltage
          for item in (model, unfiltered, high_only)]
assert errors[0] < min(errors[1:])
print(f"Two tones: {tones[0][1]*mean_voltage:.0f} V at 2 MHz + {tones[1][1]*mean_voltage:.0f} V at 60 MHz")
print("Distance eV: filter {:.3f}, low limit {:.2f}, high limit {:.2f}".format(*errors))
edges = np.arange(120, 281, 20)
direct_bins = np.histogram(direct*mean_voltage, edges)[0] / FINE
model_bins = np.histogram(model*mean_voltage, edges)[0] / FINE
print("Energy bin eV | ion fraction: filter, trajectories")
for i in range(len(edges) - 1):
    print(f"{edges[i]}-{edges[i+1]} | {model_bins[i]:.4f}, {direct_bins[i]:.4f}")

# ---------- sizes of neglected effects ----------
gas_density = pressure_mTorr * 1e-3 * sc.torr / (sc.k * gas_temp)
free_path = 1 / (gas_density * cross_section)
debye = math.sqrt(sc.epsilon_0 * electron_temp_eV / (q * edge_density))
ion_plasma = math.sqrt(edge_density * q**2 / (sc.epsilon_0 * mass)) / (2*np.pi)
rng = np.random.default_rng(4)
speeds = rng.normal(size=(2, 200000)) * math.sqrt(ion_temp_eV * q / mass)
angles = np.arctan(np.hypot(speeds[0], speeds[1]) / wall_speed)
angle_rms = math.degrees(math.sqrt(np.mean(angles**2)))
angle_formula = math.degrees(math.sqrt(ion_temp_eV / (k1 * mean_voltage)))
assert abs(angle_rms / angle_formula - 1) < 0.01
print(f"Gas {pressure_mTorr:.0f} mTorr, {gas_temp:.0f} K; rough cross-section {cross_section*1e4:.0e} cm^2")
print(f"Free path {free_path*1e3:.2f} mm; collision probability {1-math.exp(-width/free_path):.4f}")
print(f"Static widths at {mean_voltage-tone_voltage:.0f}, {mean_voltage+tone_voltage:.0f} V: "
      f"{sheath(mean_voltage-tone_voltage)[1]*1e3:.3f}, {sheath(mean_voltage+tone_voltage)[1]*1e3:.3f} mm")
print("Uniform-field filter widths eV: " + ", ".join(f"{a[11]:.2f}" for a in rows))
print(f"Debye length / sheath width {debye/width:.4f}; ion plasma frequency {ion_plasma*1e-6:.2f} MHz")
print(f"Ion temp {ion_temp_eV:.2f} eV: energy spread {math.sqrt(2*k0*mean_voltage*ion_temp_eV):.3f} eV, rms angle {angle_formula:.3f} deg")
print("Error ratios on halving depth (point, quantile): " + "; ".join(f"{a:.2f}, {b:.2f}" for a, b in linear_ratios))
print(f"Low-limit error ratio on halving theta {low_ratio:.3f}; uniform-field depth ratio {uniform_ratio:.3f}")
print(f"High-limit relative width errors at theta 100, 200: {high_errors[0]:.5f}, {high_errors[1]:.5f}")
print(f"Largest Newton-check error {newton_error*mean_voltage:.1e} eV")
print("OK")
```

Printed output:

```
O+ mass 15.999 u; edge density 5.0e+10 cm^-3
Electron temp 3.0 eV; mean 200 V; tone 100 V
Entry energy 1.50 eV; mean-field wall energy 201.50 eV
Entry speed 4.253 km/s; wall speed 49.30 km/s; r 0.0863
Ion current 3.407 mA/cm^2; sheath width 1.201 mm
Transit time 62.30 ns; mean u 0.7788; var u 0.03363
|H|=1/2 at theta 7.168, 18.31 MHz
Limits cross at theta 3.682, 9.41 MHz
Low-frequency width limit 200.0 eV
MHz | theta | |H| | widths eV: high limit, filter, trajectories
0.40 | 0.157 | 0.9996 | 4703.17, 199.92, 199.89
2.00 | 0.783 | 0.9898 | 940.63, 197.95, 197.44
13.56 | 5.308 | 0.6505 | 138.74, 130.10, 129.25
60.00 | 23.488 | 0.1569 | 31.35, 31.37, 31.36
MHz | trajectory edges eV | mean eV | quantile distance eV
0.40 | 101.58, 301.47 | 201.59 | 0.088
2.00 | 103.36, 300.80 | 203.59 | 2.095
13.56 | 139.73, 268.98 | 213.97 | 12.467
60.00 | 185.98, 217.34 | 202.12 | 0.625
MHz | fraction above mean-field wall energy: uniform entry, uniform arrival
0.40 | 0.5004, 0.4999
2.00 | 0.5106, 0.4985
13.56 | 0.6082, 0.4859
60.00 | 0.5224, 0.4968
Two tones: 60 V at 2 MHz + 60 V at 60 MHz
Distance eV: filter 0.820, low limit 14.13, high limit 141.87
Energy bin eV | ion fraction: filter, trajectories
120-140 | 0.0542, 0.0416
140-160 | 0.1953, 0.2013
160-180 | 0.1328, 0.1303
180-200 | 0.1158, 0.1180
200-220 | 0.0970, 0.0977
220-240 | 0.1297, 0.1375
240-260 | 0.1967, 0.1925
260-280 | 0.0784, 0.0811
Gas 5 mTorr, 400 K; rough cross-section 5e-15 cm^2
Free path 16.57 mm; collision probability 0.0699
Static widths at 100, 300 V: 0.746, 1.594 mm
Uniform-field filter widths eV: 199.86, 196.45, 94.39, 21.85
Debye length / sheath width 0.0480; ion plasma frequency 11.76 MHz
Ion temp 0.05 eV: energy spread 0.387 eV, rms angle 0.903 deg
Error ratios on halving depth (point, quantile): 4.11, 4.01; 4.01, 4.00; 4.04, 3.99
Low-limit error ratio on halving theta 3.917; uniform-field depth ratio 4.030
High-limit relative width errors at theta 100, 200: 0.00020, 0.00032
Largest Newton-check error 2.5e-07 eV
OK
```
